\section*{Thermal Hartree-Fock from a Variational Bound on the Grand Potential}

Consider fermions in $M$ orthonormal spin-orbitals, with $M$ finite, at temperature $T>0$ and chemical potential $\mu$. Let
\begin{equation}
H=\sum_{pr}h_{pr}a_p^\dagger a_r+\frac14\sum_{pqrs}w_{pq,rs}\,a_p^\dagger a_q^\dagger a_s a_r ,
\end{equation}
where $h$ is Hermitian, $w_{pq,rs}=-w_{qp,rs}=-w_{pq,sr}$ and $w_{pq,rs}=w_{rs,pq}^*$. For a density operator $\rho$ define
\begin{equation}
\Omega[\rho]=\mathrm{Tr}\,\rho\,(H-\mu N+kT\ln\rho).
\end{equation}
Restrict $\rho$ to exponentials of one-body operators,
\begin{equation}
\rho=\frac1Z\exp\Big(-\sum_{pr}K_{pr}a_p^\dagger a_r\Big),\qquad K=K^\dagger ,
\end{equation}
and their limits. A minimum of $\Omega$ exists in this family, and at every minimum the one-particle density matrix $\gamma_{rp}=\langle a_p^\dagger a_r\rangle$ satisfies
\begin{equation}
\gamma=\frac{1}{1+e^{(F[\gamma]-\mu)/kT}},\qquad F=h+v[\gamma],\qquad v[\gamma]_{pr}=\sum_{qs}w_{pq,rs}\gamma_{sq}. \label{scf}
\end{equation}
The levels of the mean-field matrix $F$, which depends on $\gamma$, thus carry Fermi occupations. The minimum value is an upper bound to the exact grand potential $\Omega_{\rm ex}=-kT\ln\Xi$, where $\Xi=\mathrm{Tr}\,e^{-(H-\mu N)/kT}$. The converse needs care: a solution of (\ref{scf}) is a stationary point and need not be a minimum.

The bound holds for any density operator. The exact one is $\rho_{\rm ex}=e^{-(H-\mu N)/kT}/\Xi$, and its logarithm gives $H-\mu N=\Omega_{\rm ex}-kT\ln\rho_{\rm ex}$. Hence, with $\mathrm{Tr}\,\rho=1$,
\begin{equation}
\Omega[\rho]-\Omega_{\rm ex}=kT\,\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_{\rm ex}).
\end{equation}
Let $\rho$ have eigenvectors $|i\rangle$ with eigenvalues $p_i$, let $\rho_{\rm ex}$ have eigenvectors $|a\rangle$ with eigenvalues $q_a$, and put $c_{ia}=|\langle i|a\rangle|^2$. Since $\ln x\le x-1$, taking $x=q_a/p_i$ gives $p_i\ln(p_i/q_a)\ge p_i-q_a$; for $p_i=0$ the left side is zero and the inequality still holds. Therefore
\begin{equation}
\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_{\rm ex})=\sum_{ia}c_{ia}\,p_i\ln\frac{p_i}{q_a}\ge\sum_{ia}c_{ia}(p_i-q_a)=1-1=0,
\end{equation}
because $\sum_a c_{ia}=\sum_i c_{ia}=1$. Every trial value lies at or above $\Omega_{\rm ex}$, whether or not the trial is self-consistent.

To evaluate $\Omega$ in the restricted family, write $K=U\kappa U^\dagger$ with $\kappa$ diagonal and introduce modes $c_k=\sum_pU_{pk}^*a_p$, so that $a_p=\sum_kU_{pk}c_k$. The exponent becomes $-\sum_k\kappa_kc_k^\dagger c_k$. Each mode is independently empty or full, with relative weights $1$ and $e^{-\kappa_k}$. Thus
\begin{equation}
Z=\prod_k(1+e^{-\kappa_k}),\quad n_k=\langle c_k^\dagger c_k\rangle=\frac1{1+e^{\kappa_k}},\quad \gamma=UnU^\dagger=\frac1{1+e^K}.
\end{equation}
The entropy follows from $-\ln\rho=\sum_k\kappa_kc_k^\dagger c_k+\ln Z$. With $\kappa_k=\ln[(1-n_k)/n_k]$ and $1+e^{-\kappa_k}=1/(1-n_k)$,
\begin{align}
\frac Sk&=\sum_k\Big[n_k\ln\frac{1-n_k}{n_k}-\ln(1-n_k)\Big]=-\mathrm{Tr}\,s(\gamma),\\
s(x)&=x\ln x+(1-x)\ln(1-x).
\end{align}

For the interaction, consider $\langle c_i^\dagger c_j^\dagger c_lc_k\rangle$. It vanishes unless the two modes emptied are the two refilled. For $i\ne j$, the choice $k=i$, $l=j$ gives $c_i^\dagger c_j^\dagger c_jc_i=c_i^\dagger c_i\,c_j^\dagger c_j$, with average $n_in_j$. The choice $k=j$, $l=i$ interchanges two annihilators and reverses the sign. Hence
\begin{equation}
\langle c_i^\dagger c_j^\dagger c_lc_k\rangle=n_in_j(\delta_{ik}\delta_{jl}-\delta_{il}\delta_{jk}),
\end{equation}
which also vanishes for $i=j$, as it must. Transforming back with $U$ gives
\begin{equation}
\langle a_p^\dagger a_q^\dagger a_sa_r\rangle=\gamma_{rp}\gamma_{sq}-\gamma_{sp}\gamma_{rq}.
\end{equation}
When this is contracted with $w_{pq,rs}/4$, exchanging the names $r$ and $s$ in the second term and using $w_{pq,sr}=-w_{pq,rs}$ makes it equal to the first. The mean energy is therefore
\begin{equation}
E[\gamma]=\mathrm{Tr}\,h\gamma+\tfrac12\mathrm{Tr}\,v[\gamma]\gamma , \label{energy}
\end{equation}
and the function to be minimized is
\begin{equation}
\Omega[\gamma]=E[\gamma]-\mu\,\mathrm{Tr}\,\gamma+kT\,\mathrm{Tr}\,s(\gamma).
\end{equation}

The admissible matrices are the Hermitian ones with eigenvalues between 0 and 1. They form a closed bounded set in a finite-dimensional space, and $\Omega[\gamma]$ is continuous on it, so a minimum exists. It cannot lie on the boundary. In the eigenmodes of $\gamma$,
\begin{equation}
E=\sum_kh_{kk}n_k+\frac12\sum_{kl}w_{kl,kl}n_kn_l .
\end{equation}
Antisymmetry gives $w_{kk,kk}=0$, so $E$ is linear in each single occupation, with slope $F_{kk}=h_{kk}+\sum_lw_{kl,kl}n_l$. Suppose $n_k=0$, and raise it to $x$ with everything else fixed. The change of $\Omega$ is
\begin{equation}
x(F_{kk}-\mu)+kT\,[x\ln x+(1-x)\ln(1-x)].
\end{equation}
For small $x$ the term $kT\,x\ln x$ dominates, and the change is negative. For $n_k=1$ lowered to $1-x$, the first term changes sign and the conclusion is the same. At $T>0$ no minimum contains a completely full or empty orbital; a Slater determinant can be reached only as $T\to0$.

At an interior point $\gamma$ can be varied by any small Hermitian $\delta\gamma$. The symmetry $w_{pq,rs}=w_{qp,sr}$ implies $\mathrm{Tr}\,A\,v[B]=\mathrm{Tr}\,v[A]B$, so the two variations of the quadratic term in (\ref{energy}) are equal and $\delta E=\mathrm{Tr}\,F\delta\gamma$. For the entropy, cyclicity of the trace gives $\delta\,\mathrm{Tr}\,\gamma^n=n\,\mathrm{Tr}\,\gamma^{n-1}\delta\gamma$ even when $\delta\gamma$ does not commute with $\gamma$. Approximating $s$ and its derivative by polynomials on an interval inside $(0,1)$ that contains the eigenvalues gives $\delta\,\mathrm{Tr}\,s(\gamma)=\mathrm{Tr}\,s'(\gamma)\delta\gamma$, with $s'(x)=\ln[x/(1-x)]$. Thus
\begin{equation}
\delta\Omega=\mathrm{Tr}\,X\,\delta\gamma,\qquad X=F-\mu+kT\ln\frac{\gamma}{1-\gamma}.
\end{equation}
This must vanish for every $\delta\gamma$. The choice $\delta\gamma\propto X$ gives $\mathrm{Tr}\,X^2=0$, hence $X=0$. Solving for $\gamma$ yields (\ref{scf}). Since $\gamma$ is a function of $F$, the two share eigenvectors:
\begin{equation}
F\phi_k=\varepsilon_k\phi_k,\qquad n_k=\frac1{1+e^{(\varepsilon_k-\mu)/kT}}.
\end{equation}
The Fermi function has not been assumed: it follows from the entropy of independent modes. The slope found above identifies $\varepsilon_k=\partial E/\partial n_k$. By linearity, $\varepsilon_k$ is also the full difference in mean energy between orbital $k$ filled and empty, provided the orbitals and the other occupations are held fixed. It is not an exact excitation energy.

The value of $\Omega$ at a solution follows by inserting the occupations. From $\ln[n_k/(1-n_k)]=-(\varepsilon_k-\mu)/kT$ and $1-n_k=1/(1+e^{-(\varepsilon_k-\mu)/kT})$,
\begin{align}
kT\,s(n_k)&=kT\,n_k\ln\frac{n_k}{1-n_k}+kT\ln(1-n_k)\nonumber\\
&=-n_k(\varepsilon_k-\mu)-kT\ln\!\big(1+e^{-(\varepsilon_k-\mu)/kT}\big).
\end{align}
Because $\mathrm{Tr}\,F\gamma=\mathrm{Tr}\,h\gamma+\mathrm{Tr}\,v[\gamma]\gamma$ counts the interaction twice, $E-\mu N=\sum_kn_k(\varepsilon_k-\mu)-\frac12\mathrm{Tr}\,v[\gamma]\gamma$. The terms in $n_k(\varepsilon_k-\mu)$ cancel, leaving
\begin{equation}
\Omega_{\rm HF}=-kT\sum_k\ln\!\big(1+e^{-(\varepsilon_k-\mu)/kT}\big)-\tfrac12\mathrm{Tr}\,v[\gamma]\gamma. \label{value}
\end{equation}
The first term alone is the grand potential of independent particles in the levels $\varepsilon_k$; it equals $\Omega_{\rm HF}+\frac12\mathrm{Tr}\,v[\gamma]\gamma$. When the mean interaction energy $\frac12\mathrm{Tr}\,v[\gamma]\gamma$ is non-negative, as for a repulsive interaction, this term lies at or above $\Omega_{\rm HF}$ and is a weaker upper bound; when it is negative, the term can fall below $\Omega_{\rm ex}$ and no bound is guaranteed.

Along a smooth branch of solutions, the change of $\gamma$ with $\mu$ or $T$ does not contribute to first order, since $\delta\Omega=0$. Differentiating the explicit dependence gives
\begin{equation}
N=-\frac{\partial\Omega_{\rm HF}}{\partial\mu},\qquad S=-\frac{\partial\Omega_{\rm HF}}{\partial T},
\end{equation}
with the mean-field $N$ and $S$ on the left. The approximation is thermodynamically consistent, but an inequality between two functions does not order their derivatives, so there is no corresponding bound on $N$ or $S$.

The same stationarity fixes the order of the error at weak coupling. Replace the interaction $W$ by $gW$. Cyclicity of the trace gives $d\Omega_{\rm ex}/dg=\langle W\rangle_{\rm ex}$, while stationarity gives $d\Omega_{\rm HF}/dg=\langle W\rangle_{\rm HF}$. At $g=0$ the exact density operator belongs to the trial family, so both the values and the first derivatives agree. At fixed $T>0$ the gap $\Omega_{\rm HF}-\Omega_{\rm ex}$ is therefore of order $g^2$. For a random complex Hamiltonian with four modes, halving a weak interaction reduced the gap by a factor 4.001.

To decide whether a solution is a minimum, compare it with any other admissible $\gamma'=\gamma+\Delta$. The energy is quadratic, so its expansion ends at second order:
\begin{equation}
E[\gamma']-E[\gamma]=\mathrm{Tr}\,F\Delta+\tfrac12\mathrm{Tr}\,\Delta v[\Delta].
\end{equation}
At a solution $F-\mu=-kT\,s'(\gamma)$, and so
\begin{align}
\Omega[\gamma']-\Omega[\gamma]&=kT\,D+\tfrac12\mathrm{Tr}\,\Delta v[\Delta],\\
D&=\mathrm{Tr}\,[s(\gamma')-s(\gamma)-\Delta s'(\gamma)].
\end{align}
Let $x_i$ and $y_k$ be the eigenvalues of $\gamma'$ and $\gamma$, and $c_{ik}$ the squared overlaps of their eigenvectors. Then $D=\sum_{ik}c_{ik}[s(x_i)-s(y_k)-(x_i-y_k)s'(y_k)]$. Since $s''(x)=1/[x(1-x)]\ge4$, Taylor's theorem makes each bracket at least $2(x_i-y_k)^2$. Also $\sum_{ik}c_{ik}(x_i-y_k)^2=\mathrm{Tr}\,\gamma'^2+\mathrm{Tr}\,\gamma^2-2\mathrm{Tr}\,\gamma'\gamma=\mathrm{Tr}\,\Delta^2$. If $\ell$ is the lowest eigenvalue of the linear map $\Delta\mapsto v[\Delta]$, then
\begin{equation}
\Omega[\gamma']-\Omega[\gamma]\ge\tfrac12(4kT+\ell)\,\mathrm{Tr}\,\Delta^2. \label{unique}
\end{equation}
For $4kT+\ell>0$ the solution is unique and is the global minimum. This condition is sufficient, not necessary. The random model has $kT=0.5$ and $\ell=-1.5$, so it applies. There self-consistency and direct minimization over $K$, with explicit traces over all 16 states, both give $\Omega=-2.6837$, against the exact $-2.7425$, in the model's energy unit.

A Hubbard dimer shows what can happen when the condition fails. Two sites are joined by hopping $t$, with repulsion $U$ between opposite spins on a site:
\begin{equation}
H=-t\sum_\sigma(a_{1\sigma}^\dagger a_{2\sigma}+a_{2\sigma}^\dagger a_{1\sigma})+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad \mu=\frac U2 .
\end{equation}
Look for solutions without spin mixing, with $n_{1\uparrow}=n_{2\downarrow}=\frac12+m$ and $n_{2\uparrow}=n_{1\downarrow}=\frac12-m$. An up electron on site $i$ feels the potential $Un_{i\downarrow}$, so
\begin{equation}
F_\uparrow-\mu=B=\begin{pmatrix}-Um&-t\\-t&Um\end{pmatrix},\qquad B^2=R^2\,\mathbf 1,\qquad R^2=t^2+U^2m^2 .
\end{equation}
The levels are $\mu\mp R$; for down spins the sites are interchanged. Since $1/(1+e^x)=\frac12-\frac12\tanh(x/2)$ and $\tanh$ is odd,
\begin{equation}
\gamma_\uparrow=\frac12-\frac{B}{2R}\tanh\frac R{2kT}.
\end{equation}
Its first diagonal element must equal $\frac12+m$, which requires
\begin{equation}
m=\frac{Um}{2R}\tanh\frac{R}{2kT}.
\end{equation}
One solution is $m=0$, $R=t$. The other obeys $1=(U/2R)\tanh(R/2kT)$. Its right side decreases with $R$, so a root with $R>t$ exists if and only if the right side exceeds 1 at $R=t$. For $U>2t$ this means $T<T_c$, where
\begin{equation}
\tanh\frac t{2kT_c}=\frac{2t}U . \label{tc}
\end{equation}

In (\ref{value}) each level occurs twice, and $(1+e^x)(1+e^{-x})=4\cosh^2(x/2)$. The double-counting term is $U\sum_in_{i\uparrow}n_{i\downarrow}=2U(\frac14-m^2)$. Hence
\begin{equation}
\Omega_{\rm HF}=-4kT\ln\!\Big(2\cosh\frac R{2kT}\Big)-\frac U2+2Um^2 .
\end{equation}

The stability of the symmetric solution can be found by imposing a small staggered moment $\delta$ on it. The hopping energy and $N$ do not change, and the interaction energy changes by $-2U\delta^2$. For each spin the eigenvalues of $\gamma$ become $\frac12\pm\sqrt{b^2+\delta^2}$, where $b=\frac12\tanh(t/2kT)$. Their shift is $\pm\delta^2/2b$ to leading order, and $s'(\frac12\pm b)=\pm t/kT$. Two eigenvalues for each of two spins raise $-TS$ by $4\,kT\,(t/kT)\,\delta^2/2b=2t\delta^2/b$. Thus, to order $\delta^2$,
\begin{equation}
\delta\Omega=\Big[\frac{4t}{\tanh(t/2kT)}-2U\Big]\delta^2 .
\end{equation}
The bracket changes sign at the $T_c$ of (\ref{tc}). Below it the symmetric solution is stationary but not a minimum.

Now take $U=4t$; energies are in units of $t$ and entropies in units of $k$. Equation (\ref{tc}) gives $kT_c=0.910$. For the general criterion, $v$ maps $\Delta_{i\uparrow,i\uparrow}$ to $U\Delta_{i\downarrow,i\downarrow}$ and conversely, multiplies same-site spin-flip elements by $-U$, and annihilates intersite elements. Its lowest eigenvalue is $-U$, so (\ref{unique}) guarantees uniqueness for $kT>U/4=1$, slightly above $kT_c$.

At $kT=0.5$ the symmetric solution has levels 1 and 3, occupations 0.8808 and 0.1192, and $\Omega=-4.2539$. Its coefficient of $\delta^2$ is $-2.748$, so it is unstable. The staggered solution has $R=1.9150$ and $m=0.4083$. Its levels are $2\mp1.9150$, or 0.0850 and 3.9150, with occupations 0.9788 and 0.0212, each twice; the particle number is $2(0.9788+0.0212)=2$. The two parts of (\ref{value}) give
\begin{equation}
\Omega_{\rm HF}=-3.87297-0.66637=-4.53934 .
\end{equation}
The best of five direct searches over the full trial family, from random starting points, gave the same value. This supports its being the global minimum at this temperature but does not prove it.

The exact value needs the 16 eigenvalues of $H-\mu N$. The empty and full states both give 0. One electron gives $-U/2\mp t$, each twice, and so does one hole. With two electrons, the triplet gives $-U$ three times and the odd combination of doubly occupied sites gives 0. The remaining two singlets, one covalent at $-U$ and one ionic at 0, are coupled by an element of magnitude $2t$ and give $(-U\mp\sqrt{U^2+16t^2})/2$. Summing the Boltzmann factors gives $\Omega_{\rm ex}=-5.0871$, which is 0.5478 below the mean-field value.

This gap can be divided. The mean of $H-\mu N$ is $-4.3336$ in mean field and $-4.4284$ exactly, a difference of 0.0948. The entropies are 0.4114 and 1.3174, which contribute $0.5\times0.9060=0.4530$. Most of the gap at this temperature is missing entropy. The statistical weights show how the two ensembles differ. An exact state of energy $E$ has weight $e^{(\Omega_{\rm ex}-E)/kT}$: the lowest singlet, at $-4.8284$, has $e^{-0.5173}=0.596$, and each triplet state, at $-4$, has $e^{-2.1742}=0.114$, so these four states share 0.937 of the total. The trial state instead puts $0.9788^4=0.918$ on the single determinant with both lower levels filled and both upper levels empty.

The temperature dependence is as follows, with $\Omega_{\rm sym}$ belonging to $m=0$.
\begin{center}
\begin{tabular}{cccccc}
$kT$ & $m$ & $\Omega_{\rm sym}$ & $\Omega_{\rm HF}$ & $\Omega_{\rm ex}$ & gap\\
0.25 & 0.4326 & $-4.0181$ & $-4.5003$ & $-4.8549$ & 0.3546\\
0.50 & 0.4083 & $-4.2539$ & $-4.5393$ & $-5.0871$ & 0.5478\\
0.75 & 0.2964 & $-4.7019$ & $-4.7564$ & $-5.4766$ & 0.7202\\
1.25 & 0 & $-5.8555$ & $-5.8555$ & $-6.4751$ & 0.6196\\
2.00 & 0 & $-7.7926$ & $-7.7926$ & $-8.2391$ & 0.4465
\end{tabular}
\end{center}
The bound holds in every row, and among these temperatures the gap is largest at $kT=0.75$. The transition itself is an artifact of the approximation. The exact $\Xi$ is a finite sum of positive exponentials, so $\Omega_{\rm ex}$ is smooth for all $T>0$. The exact ensemble is also invariant under spin rotations, which forces its staggered moment to vanish. Breaking the symmetry lowers the bound at the price of a qualitatively wrong spin density.

As $T\to0$ with $U>2t$, the gap equation gives $R=U/2$, so $m^2=\frac14-t^2/U^2$ and
\begin{equation}
\Omega_{\rm HF}\to-2R-\frac U2+2Um^2=-U-\frac{2t^2}U .
\end{equation}
The exact limit is $-(U+\sqrt{U^2+16t^2})/2$, which for $U\gg t$ is $-U-4t^2/U$ to leading order in $t/U$. For $U\gg t$ the staggered determinant thus recovers half of the lowering below $-U$ produced by virtual hopping; at $U=4t$ the fraction is $0.5/0.828=0.60$.

Two limits of the argument remain. In an infinite basis the bound still requires a finite $\Xi$, and the existence of a minimum needs a separate proof, because the compactness used here is lost. Moreover, all trial operators here commute with $N$. Admitting pair terms $a_pa_q$ and their conjugates in the exponent enlarges the family, so the optimal bound can then only fall or stay the same. The numerical check checks the general formulas against explicit Fock-space traces and the dimer against diagonalization.

\section*{Values computed for the example and the checks}
\begin{verbatim}
RANDOM MODEL (arbitrary energy unit)
kT = 0.5, mu = 0.2, lowest field eigenvalue = -1.5000
Omega, direct minimization = -2.6836979
Omega, self-consistent     = -2.6836979
Omega, exact               = -2.7425166
gap ratio on halving weak interaction = 4.0011
HUBBARD DIMER (energies in t, entropy in k)
t = 1.0, U = 4.0, mu = 2.0
kTc of symmetric solution = 0.910239
uniqueness guaranteed above kT = 1.000000
kT     m        Om_sym     Om_HF      Om_exact   gap
0.25  0.432623  -4.018150  -4.500336  -4.854924  0.354588
0.5   0.408293  -4.253856  -4.539342  -5.087098  0.547756
0.75  0.296406  -4.701888  -4.756382  -5.476556  0.720174
1.25  0.000000  -5.855503  -5.855503  -6.475146  0.619643
2.0   0.000000  -7.792616  -7.792616  -8.239071  0.446455
DETAILS AT kT = 0.5 t
symmetric levels = 1.000000, 3.000000
symmetric occupations = 0.880797, 0.119203
symmetric curvature d(Omega)/m^2 = -2.747851
m = 0.408293, R = 1.915008
site-1 occupations up, down = 0.908293, 0.091707
HF levels (each twice) = 0.084992, 3.915008
HF occupations = 0.978752, 0.021248
HF particle number = 2.000000
level part of Omega = -3.872970
double-counting term subtracted = 0.666372
Omega HF = -4.539342, direct search = -4.539342
Omega exact = -5.087098, gap = 0.547756
<H - mu N>: HF = -4.333628, exact = -4.428402
entropy: HF = 0.411428, exact = 1.317392
\end{verbatim}
